# Counting vacancy-oxygen orientations in silicon from stress-split emission lines: test program

```python
"""Vacancy-oxygen centre in silicon: emission-line weights under uniaxial stress.

Result under test: six frozen, equally populated orientations give weights
2:4 for stress along [100], 3:3 along [111], and 1, 4, 1 along [110].
The fourfold [110] line is the middle one only if
|B3-(B1+B2)/2| < |B1-B2|.
B1, B2, B3: emission-barrier change per compressive stress along the bridged
Si-Si direction u1, the other Si-Si direction u2, and the twofold axis u3.
Barriers are measured from the mean energy of the six conduction valleys.
Energies are in meV, stress in GPa, lengths in cm unless a name says otherwise.
"""
from itertools import combinations, permutations, product
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import least_squares, minimize_scalar, brentq


def unit(vector):
    vector = np.array(vector, float)
    return vector / np.linalg.norm(vector)


def grouped(values, tolerance=1e-9):
    """Sorted distinct values with their multiplicities."""
    values = np.sort(values)
    parts = np.split(values, np.where(np.diff(values) > tolerance)[0] + 1)
    return [(part.mean(), len(part)) for part in parts]


def counts(values, tolerance=1e-9):
    return [number for _, number in grouped(values, tolerance)]


stress_axes = {"100": unit([1, 0, 0]), "111": unit([1, 1, 1]),
               "110": unit([1, 1, 0])}
expected = {"100": [2, 4], "111": [3, 3], "110": [1, 1, 4]}
bonds = np.array([[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1]])
pairs = list(combinations(range(4), 2))
frames = []
for i, j in pairs:
    k, l = [m for m in range(4) if m not in (i, j)]
    frames.append(np.array([unit(bonds[i] - bonds[j]),
                            unit(bonds[k] - bonds[l]),
                            unit(bonds[i] + bonds[j])]))

# Tetrahedral operations and orbits of the subgroup that keeps the stress axis
bond_set = {tuple(b) for b in bonds}
operations = []
for order in permutations(range(3)):
    for signs in product([-1, 1], repeat=3):
        matrix = np.diag(signs) @ np.eye(3, dtype=int)[list(order)]
        if {tuple(matrix @ b) for b in bonds} == bond_set:
            operations.append(matrix)
assert len(operations) == 24


def moved_pair(matrix, pair):
    images = [next(m for m in range(4)
                   if np.array_equal(bonds[m], matrix @ bonds[a]))
              for a in pair]
    return tuple(sorted(images))


site_order = sum(moved_pair(g, pairs[0]) == pairs[0] for g in operations)
assert site_order == 4 and len(operations) // site_order == len(pairs)
orbit_sizes = {}
for name, n in stress_axes.items():
    subgroup = [g for g in operations if abs(abs(n @ g @ n) - 1) < 1e-12]
    orbits = {frozenset(moved_pair(g, p) for g in subgroup) for p in pairs}
    orbit_sizes[name] = sorted(len(orbit) for orbit in orbits)
    assert orbit_sizes[name] == expected[name]

# Rough elastic compliances of silicon, 1/GPa
s11, s12, s44 = 7.7e-3, -2.1e-3, 12.6e-3


def strain(n, stress):
    sigma = -stress * np.outer(n, n)
    return (s12 * np.trace(sigma) * np.eye(3) + s44 / 2 * sigma
            + (s11 - s12 - s44 / 2) * np.diag(np.diag(sigma)))


def model_energy(pair, n, stress, sublattice=1):
    """Arbitrary nonlinear energy of a strained O plus four-Si cluster."""
    i, j = pair
    k, l = [m for m in range(4) if m not in pair]
    deform = np.eye(3) + strain(n, stress)
    silicon = sublattice * bonds @ deform.T
    oxygen = sublattice * deform @ (0.25 * (bonds[i] + bonds[j]))
    bridge = [np.linalg.norm(silicon[a] - oxygen) for a in (i, j)]
    open_pair = np.linalg.norm(silicon[k] - silicon[l])
    closed_pair = np.linalg.norm(silicon[i] - silicon[j])
    return (3 * np.exp(-np.array(bridge)).sum()
            + 0.7 * open_pair**2 + 0.1 * closed_pair**3)


def model_slope(pair, n, step=1e-3):
    return (model_energy(pair, n, step)
            - model_energy(pair, n, -step)) / (2 * step)


def line_formula(tensor):
    b1, b2, b3 = tensor
    return {"100": [(b3, 2), ((b1 + b2) / 2, 4)],
            "111": [((b3 + 2 * b1) / 3, 3), ((b3 + 2 * b2) / 3, 3)],
            "110": [(b1, 1), ((b1 + b2) / 4 + b3 / 2, 4), (b2, 1)]}


def tensor_shifts(tensor, n):
    return np.array([np.dot(tensor, (frame @ n)**2) for frame in frames])


model_tensor = [model_slope(pairs[0], axis) for axis in frames[0]]
slopes = {}
for name, n in stress_axes.items():
    finite = [model_energy(p, n, 0.5, sub) for p in pairs for sub in (1, -1)]
    assert sorted(counts(finite)) == [2 * c for c in expected[name]]
    slopes[name] = np.array([model_slope(p, n) for p in pairs])
    formula = [v for v, c in line_formula(model_tensor)[name]
               for _ in range(c)]
    assert np.allclose(np.sort(formula), np.sort(slopes[name]), atol=1e-8)

# Spacing relations, taken from the cluster derivatives alone
g100, g111, g110 = [grouped(slopes[a], 1e-7) for a in ("100", "111", "110")]
single = [v for v, c in g110 if c == 1]
fourfold = [v for v, c in g110 if c == 4][0]
assert np.isclose(abs(single[1] - single[0]),
                  1.5 * abs(g111[1][0] - g111[0][0]), atol=1e-8)
assert np.isclose(abs(fourfold - np.mean(single)),
                  0.5 * abs(g100[1][0] - g100[0][0]), atol=1e-8)

# Order condition against direct sorting for random tensors
random = np.random.default_rng(4)
middle_number = 0
for tensor in random.normal(size=(1000, 3)):
    observed = counts(tensor_shifts(tensor, stress_axes["110"])) == [1, 4, 1]
    b1, b2, b3 = tensor
    assert observed == (abs(b3 - (b1 + b2) / 2) < abs(b1 - b2))
    middle_number += observed
assert 0 < middle_number < 1000

# Example: round choices and rough silicon values
temperature, stress = 90.0, 0.5
barrier_zero = 170.0
barrier_tensor = np.array([-40.0, 20.0, 20.0])
donors, traps = 2e14, 2e11
total_bias, pulse_bias = 5.7, 0.7
cross_section, pulse_time = 1e-14, 1e-3
valley_potential = 9000.0
density_mass, thermal_mass, tunnel_mass = 0.32, 0.26, 0.19
permittivity = 11.7 * sc.epsilon_0 / 100
k_mev = sc.k / sc.e * 1000
kt = k_mev * temperature
speed = 100 * np.sqrt(3 * sc.k * temperature / (thermal_mass * sc.m_e))
band_density = 12e-6 * (2 * np.pi * density_mass * sc.m_e * sc.k
                        * temperature / sc.h**2)**1.5

print(f"Orientations: {len(pairs)}; site group order: {site_order}")
print(f"Temperature: {temperature:.0f} K; kT: {kt:.3f} meV")
print(f"Compressive stress: {stress:.2f} GPa")
print("B1, B2, B3:", barrier_tensor, "meV/GPa")
print(f"Zero-stress barrier: {barrier_zero:.0f} meV")
print(f"Donors, traps: {donors:.1e}, {traps:.1e} cm^-3")
print(f"Total potential, reverse/pulse: {total_bias}, {pulse_bias} V")
print(f"Capture cross-section: {cross_section:.1e} cm^2")
print(f"Thermal speed: {speed:.3e} cm/s; Nc: {band_density:.3e} cm^-3")
print(f"Compliances s11,s12,s44: {s11},{s12},{s44} 1/GPa")
print(f"Valley shear potential: {valley_potential/1000:.1f} eV")

rate_scale = cross_section * speed * band_density
zero_rate = rate_scale * np.exp(-barrier_zero / kt)
print(f"Zero-stress emission rate: {zero_rate:.1f} s^-1")
all_rates, valley_factors, apparent = [], {}, {}
for name, n in stress_axes.items():
    deformation = strain(n, stress)
    valley = valley_potential * (np.diag(deformation)
                                 - np.trace(deformation) / 3)
    valley_factors[name] = np.exp(-valley / kt).mean()
    barriers = barrier_zero + stress * tensor_shifts(barrier_tensor, n)
    print(f"[{name}] valley shifts x,y,z:", np.round(valley, 2),
          f"meV; F={valley_factors[name]:.3f}")
    for barrier, number in grouped(barriers):
        rate = rate_scale * valley_factors[name] * np.exp(-barrier / kt)
        all_rates.append(rate)
        print(f"  weight {number}/6: shift {barrier-barrier_zero:+.2f} meV, "
              f"barrier {barrier:.2f} meV, rate {rate:.1f} s^-1")
    # Capture twice as strong for a valley parallel to the twofold axis
    uneven = []
    for frame, barrier in zip(frames, barriers):
        weights = 1 + np.abs(frame[2])
        weights = weights / weights.mean()
        uneven.append(barrier - kt * np.log(
            np.mean(weights * np.exp(-valley / kt))))
    assert sorted(counts(uneven)) == expected[name]
    apparent[name] = grouped(uneven)

for name in ("100", "110"):
    values = [v - apparent[name][0][0] for v, _ in apparent[name]]
    print(f"[{name}] spacings, 2:1 valley capture:", np.round(values, 2),
          "meV; weights", [c for _, c in apparent[name]])
outside_tensor = np.array([-10.0, 10.0, 40.0])
outside = grouped(tensor_shifts(outside_tensor, stress_axes["110"]))
assert [c for _, c in outside] != [1, 4, 1]
print("Other tensor B1,B2,B3:", outside_tensor, "meV/GPa")
print("  [110] shifts (meV/GPa), weights:",
      [(round(float(v), 1), c) for v, c in outside])

# Other high-symmetry centres
tetragonal = np.eye(3)
trigonal = np.array([unit(b) for b in bonds])
for label, axes in (("Tetragonal", tetragonal), ("Trigonal", trigonal)):
    patterns = {a: counts((axes @ n)**2) for a, n in stress_axes.items()}
    assert patterns != {a: counts(tensor_shifts(barrier_tensor, n))
                        for a, n in stress_axes.items()}
    print(f"{label} centre, numbers per line:", patterns)

# Capacitance transient with level-dependent edge layer, stress along [110].
# Sharp-edge model: no free-electron tail, gradual occupancy or recapture
width = np.sqrt(2 * permittivity * total_bias / (sc.e * donors))
pulse_width = np.sqrt(2 * permittivity * pulse_bias / (sc.e * donors))
lines = grouped(barrier_zero + stress * tensor_shifts(
    barrier_tensor, stress_axes["110"]))
line_barriers = np.array([v for v, _ in lines])
line_numbers = np.array([c for _, c in lines])
factor = valley_factors["110"]
fermi_depth = kt * np.log(band_density * factor / donors)
edge = np.sqrt(2 * permittivity * (line_barriers - fermi_depth) / 1000
               / (sc.e * donors))
assert np.all(edge < pulse_width)
moments = ((width - edge)**2 - (pulse_width - edge)**2) / 2
line_rates = rate_scale * factor * np.exp(-line_barriers / kt)
times = np.geomspace(0.01 / line_rates.max(), 12 / line_rates.min(), 400)
occupied = np.exp(-np.outer(times, line_rates))
moment_sum = occupied @ (traps * line_numbers / 6 * moments)
changed_width = np.sqrt(width**2 + 2 * moment_sum / donors)
signal = 1 - width / changed_width
signal_start = signal[0]
signal = signal / signal_start


def fitted_amplitudes(log_rates):
    basis = np.exp(-np.outer(times, np.exp(log_rates)))
    return basis, np.linalg.lstsq(basis, signal, rcond=None)[0]


def fit_error(log_rates):
    basis, amplitudes = fitted_amplitudes(log_rates)
    return basis @ amplitudes - signal


fit = least_squares(fit_error, np.log(line_rates) + [0.2, -0.1, 0.15],
                    xtol=1e-13, ftol=1e-13, gtol=1e-13)
fit_order = np.argsort(-fit.x)
amplitudes = fitted_amplitudes(fit.x)[1][fit_order]
amplitudes = 6 * amplitudes / amplitudes.sum()
weighted = line_numbers * moments
weighted = 6 * weighted / weighted.sum()
assert np.allclose(amplitudes, weighted, rtol=0.03)
assert np.allclose(amplitudes, line_numbers, rtol=0.10)
print(f"Depletion widths, reverse/pulse: {width*1e4:.3f}, "
      f"{pulse_width*1e4:.3f} um")
print("[110] sharp-edge layers, fast to slow:", np.round(edge * 1e4, 3), "um")
print(f"Initial relative capacitance change: {signal_start:.3e}")
print("Edge-weighted amplitudes (sum 6):", np.round(weighted, 3))
print("Fitted sharp-edge amplitudes (sum 6):", np.round(amplitudes, 3))
print("Fitted rates:", np.round(np.exp(fit.x[fit_order]), 1), "s^-1")

# Frozen and mobile populations; an oxygen jump retains one silicon neighbour
jump_barrier, attempt_rate, hold_time = 380.0, 1e13, 3600.0
alignment_tensor = np.array([20.0, -40.0, 20.0])
alignment = stress * tensor_shifts(alignment_tensor, stress_axes["110"])


def populations(temp):
    thermal = k_mev * temp
    generator = np.zeros((6, 6))
    for start in range(6):
        for end in range(6):
            if len(set(pairs[start]) & set(pairs[end])) == 1:
                generator[end, start] = attempt_rate / 4 * np.exp(
                    -(jump_barrier - alignment[start]) / thermal)
        generator[start, start] = -generator[:, start].sum()
    return expm(generator * hold_time) @ np.full(6, 1 / 6)


cold, warm_temperature = populations(temperature), 130.0
warm = populations(warm_temperature)
boltzmann = np.exp(-alignment / (k_mev * warm_temperature))
boltzmann /= boltzmann.sum()
assert np.max(np.abs(6 * cold - 1)) < 1e-3
assert np.allclose(warm, boltzmann, atol=1e-6)
first = np.array([abs(f[0] @ stress_axes["110"]) > 0.99 for f in frames])
second = np.array([abs(f[1] @ stress_axes["110"]) > 0.99 for f in frames])
classes = [first, ~(first | second), second]
warm_weights = [6 * warm[c].sum() for c in classes]
jump_time = np.exp(jump_barrier / kt) / attempt_rate
hour_temperature = jump_barrier / (k_mev * np.log(attempt_rate * hold_time))
print(f"Jump barrier: {jump_barrier/1000:.2f} eV; "
      f"attempt rate: {attempt_rate:.0e} s^-1")
print(f"Jump time at {temperature:.0f} K: {jump_time:.2e} s")
print(f"Temperature for one-hour jump time: {hour_temperature:.1f} K")
print("Alignment tensor:", alignment_tensor, "meV/GPa")
print(f"Largest cold population change, 1 h: "
      f"{np.max(np.abs(6*cold-1)):.2e} (relative)")
print(f"[110] weights after 1 h at {warm_temperature:.0f} K "
      "(u1 || n, four, u2 || n):", np.round(warm_weights, 3))

# Stress misalignment within the fourfold line
tilt = np.deg2rad(2.0)
tilted = np.cos(tilt) * stress_axes["110"] + np.sin(tilt) * np.eye(3)[2]
tilted_shifts = stress * tensor_shifts(barrier_tensor, tilted)[classes[1]]
tilt_spread = np.ptp(tilted_shifts)
print(f"2 degree tilt: fourfold line spread {tilt_spread:.2f} meV, "
      f"rate ratio {np.exp(tilt_spread/kt):.3f}")

# Thermally assisted tunnelling through a triangular barrier
max_field = 2 * total_bias / width
trap_field = max_field * (1 - (pulse_width - edge.max()) / width)
force = sc.e * trap_field * 100
thermal_joule = sc.k * temperature
mass = tunnel_mass * sc.m_e
tunnel_log = (sc.hbar * force)**2 / (24 * mass * thermal_joule**3)


def negative_gain(scaled_energy):
    energy = scaled_energy * thermal_joule
    action = 4 * np.sqrt(2 * mass) * energy**1.5 / (3 * sc.hbar * force)
    return action - scaled_energy


best = minimize_scalar(negative_gain, bounds=(0, 20), method="bounded",
                       options={"xatol": 1e-10})
assert np.isclose(-best.fun, tunnel_log, rtol=1e-5)
print(f"Maximum junction field: {max_field/1e6:.4f} MV/cm")
print(f"Largest field at observed traps: {trap_field/1e6:.4f} MV/cm")
print(f"Tunnelling rate factor there, no lattice relaxation: {np.exp(tunnel_log):.3f}")
print(f"Field shift for 1 e-angstrom dipole: {trap_field*1e-5:.3f} meV")

# Filling of the neutral region during the pulse, and donor freeze-out.
# Capture is slower near the depletion edge
capture_rate = cross_section * speed * donors
empty_fraction = max(all_rates) / (max(all_rates) + capture_rate)
unfilled = np.exp(-capture_rate * pulse_time)
assert empty_fraction < 0.01 and unfilled < 0.01
donor_depth = 45.0
donor_constant = band_density / 2 * np.exp(-donor_depth / kt)
ionized = brentq(lambda f: donors * f**2 - donor_constant * (1 - f), 0, 1)
print(f"Neutral-region capture rate in pulse: {capture_rate:.2e} s^-1; "
      f"pulse: {pulse_time*1000:.1f} ms")
print(f"Largest neutral-region empty fraction at end of pulse: {empty_fraction:.2e}")
print(f"Ionized donors, zero stress: {100*ionized:.1f} % "
      f"(donor depth {donor_depth:.0f} meV)")
print("checks complete")
```

Output:

```
Orientations: 6; site group order: 4
Temperature: 90 K; kT: 7.756 meV
Compressive stress: 0.50 GPa
B1, B2, B3: [-40.  20.  20.] meV/GPa
Zero-stress barrier: 170 meV
Donors, traps: 2.0e+14, 2.0e+11 cm^-3
Total potential, reverse/pulse: 5.7, 0.7 V
Capture cross-section: 1.0e-14 cm^2
Thermal speed: 1.255e+07 cm/s; Nc: 4.478e+18 cm^-3
Compliances s11,s12,s44: 0.0077,-0.0021,0.0126 1/GPa
Valley shear potential: 9.0 eV
Zero-stress emission rate: 169.8 s^-1
[100] valley shifts x,y,z: [-29.4  14.7  14.7] meV; F=14.864
  weight 4/6: shift -5.00 meV, barrier 165.00 meV, rate 4810.3 s^-1
  weight 2/6: shift +10.00 meV, barrier 180.00 meV, rate 695.4 s^-1
[111] valley shifts x,y,z: [0. 0. 0.] meV; F=1.000
  weight 3/6: shift -10.00 meV, barrier 160.00 meV, rate 616.6 s^-1
  weight 3/6: shift +10.00 meV, barrier 180.00 meV, rate 46.8 s^-1
[110] valley shifts x,y,z: [-7.35 -7.35 14.7 ] meV; F=1.770
  weight 1/6: shift -20.00 meV, barrier 150.00 meV, rate 3962.3 s^-1
  weight 4/6: shift +2.50 meV, barrier 172.50 meV, rate 217.8 s^-1
  weight 1/6: shift +10.00 meV, barrier 180.00 meV, rate 82.8 s^-1
[100] spacings, 2:1 valley capture: [0.   9.68] meV; weights [4, 2]
[110] spacings, 2:1 valley capture: [ 0.   19.65 30.  ] meV; weights [1, 4, 1]
Other tensor B1,B2,B3: [-10.  10.  40.] meV/GPa
  [110] shifts (meV/GPa), weights: [(-10.0, 1), (10.0, 1), (20.0, 4)]
Tetragonal centre, numbers per line: {'100': [2, 1], '111': [3], '110': [1, 2]}
Trigonal centre, numbers per line: {'100': [4], '111': [3, 1], '110': [2, 2]}
Depletion widths, reverse/pulse: 6.071, 2.127 um
[110] sharp-edge layers, fast to slow: [0.663 0.764 0.796] um
Initial relative capacitance change: 3.571e-04
Edge-weighted amplitudes (sum 6): [1.027 3.986 0.987]
Fitted sharp-edge amplitudes (sum 6): [1.026 3.988 0.986]
Fitted rates: [3962.2  217.7   82.7] s^-1
Jump barrier: 0.38 eV; attempt rate: 1e+13 s^-1
Jump time at 90 K: 1.90e+08 s
Temperature for one-hour jump time: 115.7 K
Alignment tensor: [ 20. -40.  20.] meV/GPa
Largest cold population change, 1 h: 4.26e-05 (relative)
[110] weights after 1 h at 130 K (u1 || n, four, u2 || n): [0.257 2.006 3.737]
2 degree tilt: fourfold line spread 1.48 meV, rate ratio 1.210
Maximum junction field: 0.0188 MV/cm
Largest field at observed traps: 0.0147 MV/cm
Tunnelling rate factor there, no lattice relaxation: 1.080
Field shift for 1 e-angstrom dipole: 0.147 meV
Neutral-region capture rate in pulse: 2.51e+07 s^-1; pulse: 1.0 ms
Largest neutral-region empty fraction at end of pulse: 1.92e-04
Ionized donors, zero stress: 97.2 % (donor depth 45 meV)
checks complete
```
